# Why (111) confinement lets a light L valley join Gamma: a numerical check

```python
"""
Result under test: in a thin (111) well one L valley is quantized by its heavy
longitudinal mass and can meet the Gamma subband, while its in-plane mass is
the light transverse mass. The added states raise the ballistic current when
the density-of-states capacitance is small beside the insulator capacitance.

Symbols: energies in eV, lengths in nm, masses in free-electron masses.
C = hbar^2/(2 m0); alpha = Gamma nonparabolicity in E(1+alpha E)=C k^2/m;
q = squared in-plane wave number; ml, mt = longitudinal, transverse masses;
mz = quantization mass; EOT = oxide-equivalent thickness of each of two gates.
Material parameters are rough typical values for GaAs and an alumina-like oxide.
"""
import math
import numpy as np
from scipy import constants as sc
from scipy.integrate import trapezoid
from scipy.interpolate import CubicSpline
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import expit

C = sc.hbar**2 / (2 * sc.m_e * sc.e) * 1e18
TEMP = 300.0
KT = sc.k * TEMP / sc.e
M_GAMMA, ALPHA = 0.067, 0.6
L_OFFSET, L_ML, L_MT = 0.29, 1.9, 0.075
X_OFFSET, X_ML, X_MT = 0.48, 1.3, 0.23
BARRIER, M_BARRIER = 2.5, 0.3
EOT, DRIVE = 0.7, 0.3
OXIDE_EPS, CHANNEL_EPS, LATTICE = 9.0, 12.9, 0.565
L_AXES = [(1, 1, 1), (1, 1, -1), (1, -1, 1), (-1, 1, 1)]
X_AXES = [(1, 0, 0), (0, 1, 0), (0, 0, 1)]
FRAME_111 = np.array([[1, -1, 0], [1, 1, -2], [1, 1, 1]], float)
FRAME_111 /= np.linalg.norm(FRAME_111, axis=1)[:, None]
FRAME_001 = np.eye(3)
ROOT_GRID = np.linspace(0, 0.95, 8001)
EPS = ROOT_GRID**2          # kinetic energy above a subband edge


def mismatch(E, width, mz, depth, alpha=0.0, q=0.0, n=1, mb=M_BARRIER):
    """Phase condition of a finite well; zero at an allowed state."""
    kz = math.sqrt(max(mz * E * (1 + alpha * E) / C - q, 0.0))
    kappa = math.sqrt(mb * (depth - E) / C + q)
    phase = math.atan2(kappa / mb, kz / (mz * (1 + alpha * E)))
    return kz * width - (n - 1) * math.pi - 2 * phase


def level(width, mz, depth, alpha=0.0, n=1, mb=M_BARRIER):
    def f(E):
        return mismatch(E, width, mz, depth, alpha, 0.0, n, mb)
    top = depth - 1e-9
    if f(top) <= 0:
        return None
    return brentq(f, 1e-9, top, xtol=1e-13)


def gamma_q(E, width):
    """Squared in-plane wave number of the Gamma subband at energy E."""
    top = M_GAMMA * E * (1 + ALPHA * E) / C
    return brentq(lambda q: mismatch(E, width, M_GAMMA, BARRIER, ALPHA, q),
                  0.0, top, xtol=1e-14)


def crossing(barrier=BARRIER, mb=M_BARRIER):
    def gap(w):
        return (L_OFFSET + level(w, L_ML, barrier - L_OFFSET, mb=mb)
                - level(w, M_GAMMA, barrier, ALPHA, mb=mb))
    return brentq(gap, 1.0, 7.0)


def project(axis, frame, ml, mt):
    """Quantization mass, in-plane mass tensor and inverse mass tensor."""
    a = np.array(axis, float)
    a /= np.linalg.norm(a)
    mass = frame @ (mt * np.eye(3) + (ml - mt) * np.outer(a, a)) @ frame.T
    cos2 = float(frame[2] @ a)**2
    mz = 1 / (cos2 / ml + (1 - cos2) / mt)
    return mz, mass[:2, :2], np.linalg.inv(mass)


def parabolic(label, edge, m_dos, m_modes):
    return label, edge, m_dos * EPS / C, np.sqrt(m_modes * EPS / C)


def gamma_subband(width):
    edge = level(width, M_GAMMA, BARRIER, ALPHA)
    nodes = np.linspace(0, EPS[-1], 91)
    table = [0.0] + [gamma_q(edge + e, width) for e in nodes[1:]]
    k2 = np.maximum(CubicSpline(nodes, table)(EPS), 0.0)
    return "Gamma", edge, k2, np.sqrt(k2)


def all_subbands(frame, width):
    bands = [gamma_subband(width)]
    ceiling = bands[0][1] + 0.8
    sets = [("L", L_OFFSET, L_ML, L_MT, L_AXES),
            ("X", X_OFFSET, X_ML, X_MT, X_AXES)]
    for kind, offset, ml, mt, axes in sets:
        for axis in axes:
            mz, plane, _ = project(axis, frame, ml, mt)
            along = abs(frame[2] @ np.array(axis)) / np.linalg.norm(axis)
            label = "L along normal" if kind == "L" and along > 0.999 else kind
            for n in range(1, 7):
                E = level(width, mz, BARRIER - offset, n=n)
                if E is None or E + offset > ceiling:
                    break
                bands.append(parabolic(label, E + offset,
                                       math.sqrt(np.linalg.det(plane)),
                                       plane[1, 1]))
    return bands


def fill(bands, mu, kt):
    """Forward charge (1/nm^2) per band and current in units e/hbar (eV/nm)."""
    charge, current = [], 0.0
    for _, edge, k2, ky in bands:
        f = expit(-(edge + EPS - mu) / kt)
        charge.append(trapezoid(k2 * f * (1 - f) / kt, EPS) / (4 * math.pi))
        current += trapezoid(ky * f, EPS) / math.pi**2
    return np.array(charge), current


def insulator_capacitance(eot):
    """Both gates together, in electrons per volt per nm^2."""
    return 2 * 3.9 * sc.epsilon_0 / (eot * 1e-9) / sc.e * 1e-18


def gate(bands, eot=EOT, drive=DRIVE, kt=KT):
    floor = min(b[1] for b in bands)
    cap = insulator_capacitance(eot)

    def balance(x):
        return fill(bands, floor + x, kt)[0].sum() / cap + x - drive
    x = brentq(balance, -0.4, drive, xtol=1e-10)
    charge, current = fill(bands, floor + x, kt)
    return x, charge, current


def fd_ground(width, mz, depth, alpha=0.0, q=0.0, cells=160):
    """Finite-difference finite well with energy-dependent mass inside."""
    h = width / cells
    pad = int(round(2.0 / h))
    inside = np.zeros(cells + 2 * pad, bool)
    inside[pad:pad + cells] = True

    def lowest(E):
        inv = np.where(inside, 1 / (mz * (1 + alpha * E)), 1 / M_BARRIER)
        pot = np.where(inside, 0.0, depth) + C * q * inv
        diag = C * (inv[:-1] + inv[1:]) / h**2 + (pot[:-1] + pot[1:]) / 2
        off = -C * inv[1:-1] / h**2
        return eigh_tridiagonal(diag, off, eigvals_only=True, select="i",
                                select_range=(0, 0))[0]
    return brentq(lambda E: lowest(E) - E, 1e-3, 1.5)


# Nonparabolic law from a two-band matrix with hard walls and in-plane motion
N, test_w, test_k = 120, 4.0, 0.3
h = test_w / (N + 1)
D = (np.eye(N + 1, N) - np.eye(N + 1, N, k=-1)) / h
P = math.sqrt(C / (M_GAMMA * ALPHA))
H = np.zeros((3 * N + 1, 3 * N + 1))
H[N:2 * N + 1, :N] = P * D
H[:N, N:2 * N + 1] = P * D.T
H[2 * N + 1:, :N] = H[:N, 2 * N + 1:] = P * test_k * np.eye(N)
H[N:, N:] = -np.eye(2 * N + 1) / ALPHA
ev = np.linalg.eigvalsh(H)
two_band = ev[ev > 1e-6][0]
hard_E1 = (math.sqrt(1 + 4 * ALPHA * C * (math.pi / test_w)**2 / M_GAMMA)
           - 1) / (2 * ALPHA)
edge_mass = M_GAMMA * (1 + 2 * ALPHA * hard_E1)
edge_alpha = ALPHA / (1 + 2 * ALPHA * hard_E1)
kin = (math.sqrt(1 + 4 * edge_alpha * C * test_k**2 / edge_mass)
       - 1) / (2 * edge_alpha)
assert abs(two_band - hard_E1 - kin) < 3e-4

# Tilted ellipsoid: quantization mass and heavy in-plane mass from a matrix
mz_obl, plane_obl, inv_obl = project((1, 1, -1), FRAME_111, L_ML, L_MT)
N = 300
h = test_w / (N + 1)
p2 = (2 * np.eye(N) - np.eye(N, k=1) - np.eye(N, k=-1)) / h**2
p1 = -1j * (np.eye(N, k=1) - np.eye(N, k=-1)) / (2 * h)


def tilted(ky):
    mat = (inv_obl[2, 2] * p2 + 2 * inv_obl[1, 2] * ky * p1
           + inv_obl[1, 1] * ky**2 * np.eye(N))
    return C * np.linalg.eigvalsh(mat)[0]


e_rest, e_move = tilted(0.0), tilted(1.0)
heavy_numeric = C / (e_move - e_rest)
heavy_formula = L_MT / 9 + 8 * L_ML / 9
assert abs(e_rest / (C * math.pi**2 / (mz_obl * test_w**2)) - 1) < 1e-3
assert abs(heavy_numeric / heavy_formula - 1) < 5e-3
assert abs(plane_obl[1, 1] / heavy_numeric - 1) < 5e-3

# Crossing widths
w_parabolic = math.pi * math.sqrt(C * (1 / M_GAMMA - 1 / L_ML) / L_OFFSET)


def hard_gap(w):
    E = L_OFFSET + C * math.pi**2 / (L_ML * w * w)
    return E * (1 + ALPHA * E) - C * math.pi**2 / (M_GAMMA * w * w)


w_hard = brentq(hard_gap, 2.0, 8.0)
W = crossing()
E_gamma = level(W, M_GAMMA, BARRIER, ALPHA)
E_l = level(W, L_ML, BARRIER - L_OFFSET)
fd_gamma = fd_ground(W, M_GAMMA, BARRIER, ALPHA)
fd_gamma_coarse = fd_ground(W, M_GAMMA, BARRIER, ALPHA, cells=80)
fd_l = fd_ground(W, L_ML, BARRIER - L_OFFSET)
assert abs(fd_gamma - E_gamma) < 2e-3
assert abs(fd_gamma - L_OFFSET - fd_l) < 3e-3
assert W < w_hard < w_parabolic

# In-plane Gamma dispersion, checked against finite differences
small = 1e-3
m_gamma_plane = C * gamma_q(E_gamma + small, W) / small
q_test = gamma_q(E_gamma + 0.15, W)
assert abs(fd_ground(W, M_GAMMA, BARRIER, ALPHA, q_test)
           - E_gamma - 0.15) < 3e-3

# Charge and current formulas against a direct k-space sum, tilted valley
dk = 0.0075
k = (np.arange(-700, 700) + 0.5) * dk
KX, KY = np.meshgrid(k, k, indexing="ij")
angle = math.radians(25)
rot = np.array([[math.cos(angle), -math.sin(angle)],
                [math.sin(angle), math.cos(angle)]])
turned = rot @ plane_obl @ rot.T
wi = np.linalg.inv(turned)
energy = C * (wi[0, 0] * KX**2 + 2 * wi[0, 1] * KX * KY + wi[1, 1] * KY**2)
vx = 2 * C * (wi[0, 0] * KX + wi[0, 1] * KY)
occ = expit(-(energy - 0.05) / KT) * (vx > 0) * 2 * dk**2 / (4 * math.pi**2)
n_f, j_f = fill([parabolic("test", 0.0, math.sqrt(np.linalg.det(turned)),
                           turned[1, 1])], 0.05, KT)
assert abs(occ.sum() / n_f[0] - 1) < 3e-3
assert abs((occ * vx).sum() / j_f - 1) < 3e-3

# Degenerate-limit gain from one aligned L subband, and its threshold


def closed_gain(eot):
    unit = 1 / (4 * math.pi * C * insulator_capacitance(eot))
    c1, c2 = m_gamma_plane * unit, L_MT * unit
    return ((1 + math.sqrt(L_MT / m_gamma_plane))
            * ((1 + c1) / (1 + c1 + c2))**1.5)


def cold_gain(eot):
    g = parabolic("g", 0.0, m_gamma_plane, m_gamma_plane)
    l = parabolic("l", 0.0, L_MT, L_MT)
    return gate([g, l], eot, kt=0.002)[2] / gate([g], eot, kt=0.002)[2]


eot_limit = brentq(lambda t: closed_gain(t) - 1, 0.05, 100.0)
for t in (EOT, eot_limit, 3 * eot_limit):
    assert abs(cold_gain(t) / closed_gain(t) - 1) < 6e-3
assert cold_gain(3 * eot_limit) < 1 < cold_gain(EOT)

# Room-temperature comparison at one width and one gate drive
bands_111 = all_subbands(FRAME_111, W)
bands_001 = all_subbands(FRAME_001, W)
x_g, n_g, j_g = gate(bands_111[:1])
x_111, n_111, j_111 = gate(bands_111)
x_001, n_001, j_001 = gate(bands_001)
assert j_111 > j_g and j_111 > j_001
assert n_111.sum() > n_g.sum()
labels = np.array([b[0] for b in bands_111])
share_l = n_111[labels == "L along normal"].sum() / n_111.sum()
share_other = n_111[(labels == "L") | (labels == "X")].sum() / n_111.sum()
share_001 = n_001[1:].sum() / n_001.sum()
bilayer = LATTICE / math.sqrt(3)
thick = all_subbands(FRAME_111, W + bilayer)
gap_thick = min(b[1] for b in thick if b[0] == "L along normal") - thick[0][1]
gain_thick = gate(thick)[2] / gate(thick[:1])[2]

# Sizes of neglected effects
mA = sc.e**2 / sc.hbar * 1e6
speed = sc.e / sc.hbar * 1e-7 / 1e7
n_si = n_111.sum() * 1e18
ox_field = sc.e * n_si / (2 * OXIDE_EPS * sc.epsilon_0) / 1e8
bending = sc.e * n_si * W * 1e-9 / (8 * CHANNEL_EPS * sc.epsilon_0)
t_ox = EOT * OXIDE_EPS / 3.9
leak = math.exp(-2 * t_ox * math.sqrt(M_BARRIER * (BARRIER - E_gamma) / C))
off_barrier = 0.3
gate_cross = (off_barrier / KT) / (2 * math.sqrt(L_MT * off_barrier / C))
cap_unit = sc.e * 1e18 * 100
l_edges = sorted(b[1] for b in bands_111 if b[0] == "L along normal")


def lowest_edge(bands, label):
    return min(b[1] for b in bands if b[0] == label)


print(f"Input Gamma mass {M_GAMMA} m0, nonparabolicity {ALPHA} 1/eV")
print(f"Input L offset {L_OFFSET} eV, ml {L_ML} m0, mt {L_MT} m0")
print(f"Input X offset {X_OFFSET} eV, ml {X_ML} m0, mt {X_MT} m0")
print(f"Input barrier {BARRIER} eV, barrier mass {M_BARRIER} m0")
print(f"Input EOT per gate {EOT} nm, drive {DRIVE} V, T {TEMP:.0f} K")
print(f"Thermal energy kT: {KT:.4f} eV")
print(f"Oblique L on (111): mz {mz_obl:.4f} m0")
print(f"Oblique L heavy in-plane mass: {heavy_formula:.3f} m0")
print(f"Same mass from tilted matrix: {heavy_numeric:.3f} m0")
mz001, plane001, _ = project((1, 1, 1), FRAME_001, L_ML, L_MT)
print(f"L on (001): mz {mz001:.4f} m0")
print(f"L on (001) heavy in-plane mass: "
      f"{np.linalg.eigvalsh(plane001)[1]:.3f} m0")
print(f"Crossing width, hard wall parabolic: {w_parabolic:.2f} nm")
print(f"Crossing width, hard wall nonparabolic: {w_hard:.2f} nm")
print(f"Crossing width W, finite barrier: {W:.3f} nm")
print(f"Crossing width, barrier 2.0 eV: {crossing(2.0):.2f} nm")
print(f"Crossing width, barrier 3.0 eV: {crossing(3.0):.2f} nm")
print(f"Crossing width, barrier mass 0.2 m0: {crossing(mb=0.2):.2f} nm")
print(f"Gamma confinement energy at W: {E_gamma:.4f} eV")
print(f"L (normal) confinement energy at W: {E_l:.4f} eV")
print(f"Finite-difference Gamma level: {fd_gamma:.4f} eV")
print(f"Its shift on halving the mesh: "
      f"{1000 * (fd_gamma - fd_gamma_coarse):.3f} meV")
print(f"Gamma in-plane edge mass at W: {m_gamma_plane:.4f} m0")
print(f"L (normal) in-plane mass: {L_MT:.4f} m0")
print(f"Second L (normal) edge above first: {l_edges[1]-l_edges[0]:.3f} eV")
print(f"(111) oblique L edge above Gamma: "
      f"{lowest_edge(bands_111, 'L') - E_gamma:.3f} eV")
print(f"(111) X edge above Gamma: "
      f"{lowest_edge(bands_111, 'X') - E_gamma:.3f} eV")
print(f"(001) L edge above Gamma: "
      f"{lowest_edge(bands_001, 'L') - E_gamma:.3f} eV")
print(f"(001) X edge above Gamma: "
      f"{lowest_edge(bands_001, 'X') - E_gamma:.3f} eV")
print(f"Insulator capacitance, two gates: "
      f"{insulator_capacitance(EOT) * cap_unit:.2f} uF/cm2")
print(f"Forward DOS capacitance, Gamma: "
      f"{m_gamma_plane / (4 * math.pi * C) * cap_unit:.2f} uF/cm2")
print(f"Forward DOS capacitance, one L subband: "
      f"{L_MT / (4 * math.pi * C) * cap_unit:.2f} uF/cm2")
print(f"Degenerate-limit current gain at EOT {EOT} nm: "
      f"{closed_gain(EOT):.3f}")
print(f"Same gain, numerical at kT = 2 meV: {cold_gain(EOT):.3f}")
print(f"EOT where degenerate gain ends: {eot_limit:.2f} nm")
for name, x, n, j in (("Gamma only", x_g, n_g, j_g),
                      ("(111) all valleys", x_111, n_111, j_111),
                      ("(001) all valleys", x_001, n_001, j_001)):
    print(f"{name}: Fermi level above edge {x:.4f} eV")
    print(f"{name}: charge {n.sum() * 100:.2f} x1e12 /cm2")
    print(f"{name}: velocity {j / n.sum() * speed:.2f} x1e7 cm/s")
    print(f"{name}: current {j * mA:.2f} mA/um")
print(f"Current ratio (111)/Gamma only: {j_111 / j_g:.3f}")
print(f"Current ratio (001)/Gamma only: {j_001 / j_g:.3f}")
print(f"(111) charge share: L normal {share_l:.3f}, "
      f"other L and X {share_other:.3f}")
print(f"(001) charge share outside Gamma: {share_001:.3f}")
print(f"One (111) bilayer: {bilayer:.3f} nm; W is {W/bilayer:.1f} bilayers")
print(f"One bilayer thicker: L minus Gamma {gap_thick:.3f} eV, "
      f"gain {gain_thick:.3f}")
print(f"Oxide field {ox_field:.2f} MV/cm, thickness {t_ox:.2f} nm")
print(f"Oxide tunnelling exponential factor: {leak:.1e}")
print(f"Band bending for uniform charge, centre to face: {1000 * bending:.1f} meV")
print(f"Gate length where tunnelling rivals thermal leakage "
      f"({off_barrier} eV): {gate_cross:.1f} nm")
print("ALL CHECKS PASSED")
```

Output:

```
Input Gamma mass 0.067 m0, nonparabolicity 0.6 1/eV
Input L offset 0.29 eV, ml 1.9 m0, mt 0.075 m0
Input X offset 0.48 eV, ml 1.3 m0, mt 0.23 m0
Input barrier 2.5 eV, barrier mass 0.3 m0
Input EOT per gate 0.7 nm, drive 0.3 V, T 300 K
Thermal energy kT: 0.0259 eV
Oblique L on (111): mz 0.0840 m0
Oblique L heavy in-plane mass: 1.697 m0
Same mass from tilted matrix: 1.697 m0
L on (001): mz 0.1103 m0
L on (001) heavy in-plane mass: 1.292 m0
Crossing width, hard wall parabolic: 4.32 nm
Crossing width, hard wall nonparabolic: 3.96 nm
Crossing width W, finite barrier: 2.235 nm
Crossing width, barrier 2.0 eV: 2.05 nm
Crossing width, barrier 3.0 eV: 2.38 nm
Crossing width, barrier mass 0.2 m0: 2.50 nm
Gamma confinement energy at W: 0.3270 eV
L (normal) confinement energy at W: 0.0370 eV
Finite-difference Gamma level: 0.3271 eV
Its shift on halving the mesh: -0.256 meV
Gamma in-plane edge mass at W: 0.0873 m0
L (normal) in-plane mass: 0.0750 m0
Second L (normal) edge above first: 0.111 eV
(111) oblique L edge above Gamma: 0.271 eV
(111) X edge above Gamma: 0.314 eV
(001) L edge above Gamma: 0.244 eV
(001) X edge above Gamma: 0.205 eV
Insulator capacitance, two gates: 9.87 uF/cm2
Forward DOS capacitance, Gamma: 2.92 uF/cm2
Forward DOS capacitance, one L subband: 2.51 uF/cm2
Degenerate-limit current gain at EOT 0.7 nm: 1.473
Same gain, numerical at kT = 2 meV: 1.473
EOT where degenerate gain ends: 4.17 nm
Gamma only: Fermi level above edge 0.2257 eV
Gamma only: charge 4.58 x1e12 /cm2
Gamma only: velocity 3.82 x1e7 cm/s
Gamma only: current 2.80 mA/um
(111) all valleys: Fermi level above edge 0.1772 eV
(111) all valleys: charge 7.56 x1e12 /cm2
(111) all valleys: velocity 3.50 x1e7 cm/s
(111) all valleys: current 4.24 mA/um
(001) all valleys: Fermi level above edge 0.2018 eV
(001) all valleys: charge 6.05 x1e12 /cm2
(001) all valleys: velocity 2.90 x1e7 cm/s
(001) all valleys: current 2.81 mA/um
Current ratio (111)/Gamma only: 1.512
Current ratio (001)/Gamma only: 1.002
(111) charge share: L normal 0.509, other L and X 0.025
(001) charge share outside Gamma: 0.330
One (111) bilayer: 0.326 nm; W is 6.9 bilayers
One bilayer thicker: L minus Gamma 0.041 eV, gain 1.378
Oxide field 0.76 MV/cm, thickness 1.62 nm
Oxide tunnelling exponential factor: 1.6e-06
Band bending for uniform charge, centre to face: 29.6 meV
Gate length where tunnelling rivals thermal leakage (0.3 eV): 7.6 nm
ALL CHECKS PASSED
```
